# The SCF commutator as orbital gradient and as DIIS error

**Q.** I am advised to judge a Hartree–Fock iteration by the matrix $FDS-SDF$ instead of by the change in energy. Before I trust it, tell me what the symbols mean.

**A.** Take a closed-shell molecule with $n$ doubly occupied real orbitals, expanded in $N$ linearly independent basis functions with overlap matrix $S$. The occupied coefficients form an $N\times n$ matrix $C_o$, the virtual ones $C_v$, and the full set $C=(C_o\;C_v)$ obeys $C^TSC=1$. The density matrix per spin is

$$D=C_oC_o^T,\qquad DSD=C_o(C_o^TSC_o)C_o^T=D .$$

The Fock matrix is built from this same $D$:

$$F(D)=h+G(D),\qquad G(D)=2J(D)-K(D),$$

with $J_{\mu\nu}=\sum_{\lambda\sigma}(\mu\nu|\lambda\sigma)D_{\lambda\sigma}$ and $K_{\mu\nu}=\sum_{\lambda\sigma}(\mu\lambda|\nu\sigma)D_{\lambda\sigma}$. The matrix in question is

$$e=FDS-SDF .$$

Since $F$, $D$ and $S$ are symmetric, $e^T=SDF-FDS=-e$. The algebra is in atomic units; numerical energies are in eV.

**Q.** A matrix can be antisymmetric without telling me anything about the energy. Where does the energy enter?

**A.** Through its response to a rotation of the orbitals. The energy of the determinant is

$$E=\mathrm{tr}\,D(h+F)+E_{\rm nuc}=2\,\mathrm{tr}\,Dh+\mathrm{tr}\,D\,G(D)+E_{\rm nuc}.$$

$G$ is linear in its argument, and the permutation symmetry of the real integrals gives $\mathrm{tr}\,A\,G(B)=\mathrm{tr}\,B\,G(A)$ for symmetric $A,B$. Therefore

$$dE=2\,\mathrm{tr}\,h\,dD+\mathrm{tr}\,dD\,G(D)+\mathrm{tr}\,D\,G(dD)=2\,\mathrm{tr}\,h\,dD+2\,\mathrm{tr}\,G(D)\,dD=2\,\mathrm{tr}\,F\,dD .$$

The variation must keep the orbitals orthonormal. Write $C\to C\exp\kappa$ with $\kappa^T=-\kappa$, so that $\exp\kappa$ is orthogonal. Label occupied orbitals $i,j$ and virtual ones $a,b$. To first order,

$$\delta C_i=\sum_a C_a\kappa_{ai}+\sum_j C_j\kappa_{ji}.$$

The second sum contributes $\sum_{ij}\kappa_{ji}(C_jC_i^T+C_iC_j^T)$ to $dD$. The bracket is symmetric in $i,j$ and $\kappa_{ji}$ is antisymmetric, so this is zero. What remains is

$$dD=\sum_{ai}\kappa_{ai}\,(C_aC_i^T+C_iC_a^T).$$

With $F_{ai}=C_a^TFC_i=F_{ia}$, each bracket gives $\mathrm{tr}\,F(C_aC_i^T+C_iC_a^T)=2F_{ai}$, and hence

$$dE=4\sum_{ai}F_{ai}\kappa_{ai},\qquad g_{ai}\equiv\frac{\partial E}{\partial\kappa_{ai}}\bigg|_{\kappa=0}=4F_{ai}.$$

One factor 2 comes from the two spins, the other from the two terms in $dD$.

**Q.** That is a statement about $F$. You have not shown that the commutator contains it.

**A.** Transform $e$ to the orbital basis. Because $C_o^TSC=(1\;\;0)$,

$$C^TFDSC=(C^TFC_o)(C_o^TSC)=\begin{pmatrix}F_{oo}&0\\F_{vo}&0\end{pmatrix}.$$

The second term, $C^TSDFC$, is the transpose of this. Subtracting,

$$C^TeC=\begin{pmatrix}F_{oo}&0\\F_{vo}&0\end{pmatrix}-\begin{pmatrix}F_{oo}&F_{ov}\\0&0\end{pmatrix}=\begin{pmatrix}0&-F_{ov}\\F_{vo}&0\end{pmatrix}.$$

The virtual-occupied block is $F_{ai}=g_{ai}/4$, and the occupied-virtual block is minus its transpose. The diagonal blocks vanish, as they should: rotations within the occupied or within the virtual space leave $D$, and so $E$, unchanged.

**Q.** So it is not equal to the gradient. It is a quarter of it.

**A.** Yes, with this $D$ and these rotation angles. If the commutator is formed with the spin-summed density $2D$, it doubles, and the gradient is twice its block. A convergence threshold therefore has a meaning only together with its convention.

The factor can be checked without the derivation. Take water at the RHF/6-31++G** level, with a chosen O–H distance of 0.96 angstrom and an angle of 104.5 degrees. With five spherical d functions on oxygen this gives $N=30$ and $n=5$, hence $25\times5=125$ virtual-occupied pairs. At a starting determinant that is not stationary, the energy was evaluated at small positive and negative angles for every pair. The largest derivative is $-10.0828$ eV/rad, and the matching commutator element is $-2.5207$ eV:

$$4\times(-2.5207)=-10.0828 .$$

Over all 125 pairs the largest deviation is $2.7\times10^{-7}$ eV. The sign of a single element has no physical meaning, since it flips when either orbital is multiplied by $-1$.

**Q.** Now the zero. Does $e=0$ really mean that the Hartree–Fock equations are solved, or is it just a necessary condition?

**A.** For an idempotent $D$ and $F=F(D)$ it is both necessary and sufficient. Suppose first that the equations hold, $FC_o=SC_o\varepsilon$ with $\varepsilon$ diagonal. Then

$$FDS=FC_oC_o^TS=SC_o\,\varepsilon\,C_o^TS .$$

The right side is symmetric, so it equals its transpose $SDF$, and $e=0$.

Conversely, suppose $e=0$ and multiply from the right by $C_o$. Since $DSC_o=C_o(C_o^TSC_o)=C_o$,

$$0=FDSC_o-SDFC_o=FC_o-SC_o\,(C_o^TFC_o).$$

The small matrix $F_{oo}=C_o^TFC_o$ is symmetric, so $F_{oo}=U\varepsilon U^T$ with $U$ orthogonal. The rotated orbitals $C_o'=C_oU$ satisfy

$$FC_o'=SC_oF_{oo}U=SC_oU\varepsilon=SC_o'\varepsilon .$$

They give the same density, $C_oUU^TC_o^T=D$, and therefore the same $F$. The equations are solved self-consistently. This zero is exact in the algebra of the chosen basis; a computation reaches it to within rounding.

**Q.** You put in two conditions, idempotency and $F=F(D)$. Are they more than pedantry?

**A.** Each can be broken in a way that gives a false zero. Build $F(D_0)$, diagonalize it, and form $D_1$ from its eigenvectors. Those eigenvectors satisfy $F(D_0)C_o=SC_o\varepsilon$, so the first half of the proof gives $F(D_0)D_1S-SD_1F(D_0)=0$ at every iteration, converged or not. For water this mismatched pair has an error norm of $8.9\times10^{-13}$ eV. The proper pair $F(D_1),D_1$ has 4.28 eV. (Norms here are Frobenius norms after orthogonalization, which I still have to justify.)

For idempotency, take $D=(n/N)S^{-1}$. It has the right trace, $\mathrm{tr}\,DS=n$, and $FDS=(n/N)F=SDF$ whatever $F$ is. But

$$DSD=(n/N)^2S^{-1}\neq D .$$

In an orthonormal basis this $D$ is $1/6$ times the unit matrix of dimension 30, and the norm of $D^2-D$ is $\tfrac16\cdot\tfrac56\cdot\sqrt{30}=0.761$, as computed. It is not a determinant at all, yet its commutator vanishes.

**Q.** Suppose both conditions hold. Then a zero tells me that I have the ground state?

**A.** No. It tells you that the energy is stationary. The converse proof never asked whether the occupied levels were the lowest.

Take H$_2$ in the two-function STO-3G basis at 0.74 angstrom, and put both electrons in the antibonding orbital $u$. Under exchange of the two atoms $u$ is odd and the bonding orbital $g$ is even. The density of $u^2$ is even, so $F$ has the full symmetry and $F_{gu}=0$. The commutator vanishes, yet the energy lies 42.98 eV above that of the bonding determinant. The occupied level is at 6.06 eV and the empty one at $-2.91$ eV.

The curvature shows what kind of point it is. For $D(\theta)$ made from $\cos\theta\,u+\sin\theta\,g$, differentiate $E'=2\,\mathrm{tr}\,F D'$ once more:

$$E''=2\,\mathrm{tr}\,F D''+2\,\mathrm{tr}\,D'G(D').$$

At $\theta=0$, $D''=2(gg^T-uu^T)$, so the first term is $4(F_{gg}-F_{uu})=4(-2.914-6.057)=-35.9$ eV/rad$^2$. The full curvature from energy differences is $-48.95$ eV/rad$^2$, so the response of the two-electron terms supplies the remaining $-13.1$. With two basis functions there is one rotation angle, hence this is a local maximum among real closed-shell determinants. An aufbau step would leave it at once, because it would fill $g$. A vanishing commutator should therefore be supplemented by a look at the occupations and, where it matters, at the second derivatives.

**Q.** Very well. But $e$ can be computed directly in the atomic-orbital basis. If its zeros are right, why transform it before giving it to DIIS?

**A.** Because DIIS uses more than the zeros. It takes errors $e_k$ from several iterations and minimizes $\|\sum_kc_ke_k\|^2$ subject to $\sum_kc_k=1$. The constraint has a reason. Near a solution $x_*$ the error is, to leading order, linear in the displacement, $e_k\approx A(x_k-x_*)$, so

$$\sum_kc_ke_k\approx A\Big(\sum_kc_kx_k-x_*\Big)\quad\text{when}\quad\sum_kc_k=1 .$$

A small combined error then suggests that the combined $x$ is close to the solution. With $B_{kl}=\mathrm{tr}\,e_k^Te_l$, make $c^TBc-2\lambda(\sum_kc_k-1)$ stationary:

$$\sum_lB_{kl}c_l=\lambda,\qquad\sum_kc_k=1 .$$

The coefficients then combine the stored Fock matrices, and the result is diagonalized. They depend on the inner products $B_{kl}$, so these ought to describe the molecule and not the way its basis functions happen to be written.

**Q.** And the raw inner products fail that requirement? Show me.

**A.** Replace the basis functions by combinations $\chi'_\nu=\sum_\mu\chi_\mu T_{\mu\nu}$ with $T$ invertible. The space is the same, and the orbitals stay the same functions if $C'=T^{-1}C$. Thus

$$F'=T^TFT,\quad S'=T^TST,\quad D'=T^{-1}DT^{-T},$$

$$F'D'S'=T^TF\,(TT^{-1})\,D\,(T^{-T}T^T)\,ST=T^TFDS\,T .$$

The other term behaves alike, so $e'=T^TeT$. Unless $T$ is orthogonal, this generally changes norms and inner products.

Now choose any $X$ with $X^TSX=1$, and define $\tilde e=X^TeX$. In the new basis choose any $X'$ with $X'^TS'X'=1$. Then

$$X'^Te'X'=Y^TeY,\qquad Y=TX',\qquad Y^TSY=1 .$$

Let $W=X^{-1}Y$. From $X^TSX=1$ we have $S=X^{-T}X^{-1}$, so $W^TW=Y^TX^{-T}X^{-1}Y=Y^TSY=1$. Hence $X'^Te'X'=W^T\tilde eW$ with $W$ orthogonal, and

$$\mathrm{tr}\,(W^T\tilde e_kW)^T(W^T\tilde e_lW)=\mathrm{tr}\,\tilde e_k^T\tilde e_l .$$

The inner products, and with them the DIIS coefficients, are unchanged.

**Q.** The orbitals themselves satisfy $C^TSC=1$. May I use the current $C$ as $X$?

**A.** For the norm of one error, yes, and it gives a useful result. With $X=C$ the block form above yields

$$\|\tilde e\|^2=2\|F_{vo}\|^2,\qquad\|g\|=4\|F_{vo}\|=2\sqrt2\,\|\tilde e\| .$$

For water at the start, $\|g\|=22.511$ eV/rad from energy differences and $\|\tilde e\|=7.959$ eV. Their ratio is 2.828, as required.

For DIIS, not safely. The orbitals change between iterations, so $\tilde e_k$ and $\tilde e_l$ would carry different matrices $W_k$ and $W_l$, which do not cancel in the trace. The inner products then depend on the arbitrary signs and order of the orbitals. If these are matched from cycle to cycle the scheme can still converge, but only one fixed $X$, for example $S^{-1/2}$, serving the whole history gives the invariance proved above.

**Q.** How wrong is the raw norm in practice?

**A.** With $X=S^{-1/2}$ we have $e=S^{1/2}\tilde eS^{1/2}$. In the eigenvector basis of $S$, with eigenvalues $s_p$,

$$\|e\|^2=\sum_{pq}s_ps_q\,\tilde e_{pq}^{\,2},\qquad s_{\min}\|\tilde e\|\le\|e\|\le s_{\max}\|\tilde e\| .$$

So the raw norm plays down errors along nearly dependent combinations of basis functions. For water $s$ runs from 0.0145 to 5.22, which confines the starting raw norm to between 0.12 and 41.5 eV. It is 11.44 eV.

Now multiply the oxygen 1s basis function by 10. Nothing physical changes, and $\|\tilde e\|$ stays at 7.959 eV, but the raw norm rises to 16.14 eV. One row and one column of $e$ have grown tenfold, and their common diagonal element is zero by antisymmetry. If $r$ is the original squared weight of that row and column,

$$16.144^2-11.440^2=99\,r\quad\Rightarrow\quad r=1.31\ \text{eV}^2 .$$

That was 1% of the original squared norm, $130.9$ eV$^2$. After rescaling it is $100r=131$ out of $260.6$ eV$^2$, or half. The least-squares problem has been told to care about the core function because of its normalization.

The coefficients respond. For the same four determinants, the weight of the latest Fock matrix is 1.211 in both bases with orthogonalized errors. With raw errors it goes from 1.239 to 1.100.

**Q.** Then raw DIIS must converge more slowly.

**A.** Not here. To bring $\|\tilde e\|$ below $2.7\times10^{-7}$ eV, the orthogonalized version takes 11 cycles in either basis. The raw version takes 10 in the original basis and 11 in the rescaled one. All four runs were tested to reach the same energy. The case for orthogonalization is thus invariance and a threshold with a known meaning; this example gives no case for speed.

Nor is the orthonormal metric the last word. Freeze $F$ and choose occupied and virtual orbitals that make $F_{oo}$ and $F_{vv}$ separately diagonal, with elements $\varepsilon_i$ and $\varepsilon_a$; away from the solution $F_{vo}$ is still not zero. The first term of $E''$ then gives a curvature $4(\varepsilon_a-\varepsilon_i)$ for each pair, so a Newton step has $\kappa_{ai}\approx-F_{ai}/(\varepsilon_a-\varepsilon_i)$. An error weighted by inverse gaps estimates the remaining angles instead of the slope. It does so only roughly, because the response term of $E''$ is left out; that term was about a quarter of the curvature in H$_2$, and the estimated step length can be off by tens of percent. It is equally legitimate where the gaps are positive and not small, provided the weighted errors are carried from the changing orbitals to one fixed orthonormal basis before DIIS combines them.

**Q.** Is there a situation in which the raw commutator fails outright, not just in its weights?

**A.** As a convergence test, yes, when nearly dependent combinations are removed from the basis. Then $X$ is an $N\times M$ matrix with $M<N$, still with $X^TSX=1$, and the orbitals are confined to its columns: $D=X\tilde DX^T$. With $\tilde F=X^TFX$,

$$X^TeX=X^TFX\tilde D\,(X^TSX)-(X^TSX)\,\tilde DX^TFX=\tilde F\tilde D-\tilde D\tilde F .$$

This vanishes at the solution in the retained space. The raw matrix need not. Let $v$ be a discarded eigenvector of $S$, with the columns of $X$ built from the retained ones, so that $v^TX=0$ and $v^TSD=0$. Then

$$v^TeX=v^TFDSX=v^TFX\tilde D ,$$

which measures a coupling to a direction the orbitals may not enter. Nothing makes it zero in general, so the raw norm can level off at a finite value. For a unit vector $v$ with eigenvalue $s$, the function $\sum_\mu\chi_\mu v_\mu$ has norm $\sqrt s$, so the plateau carries this factor. When $s$ is tiny it is low, and raw DIIS may still converge in the retained space, but a tight threshold on the raw norm may never be met. In the water example no function was removed.

**Q.** Last doubt. If $\tilde e$ is the gradient up to a factor, what does its size say about the error in the energy?

**A.** Near a minimum with nonsingular Hessian $H$, a displacement $x$ gives $E-E_*\approx\frac12x^THx$ and $g\approx Hx$. Eliminating $x$ and using $\|g\|^2=8\|\tilde e\|^2$,

$$E-E_*\approx\tfrac12\,g^TH^{-1}g=4\,\|\tilde e\|^2\;\hat g^TH^{-1}\hat g,\qquad\hat g=g/\|g\| .$$

The energy error is quadratic in the commutator. In the water run, cycle 3 has $\|\tilde e\|=0.102$ eV and an energy $3.65\times10^{-4}$ eV above the final one, a ratio $(E-E_*)/\|\tilde e\|^2$ of 0.035 eV$^{-1}$. At cycle 7 the values are $3.82\times10^{-5}$ and $4.6\times10^{-11}$ eV, a ratio of 0.032 eV$^{-1}$. The norm fell by a factor of about 2700, while from cycle 3 to cycle 7 the ratio stayed between 0.031 and 0.053. It need not be constant, since $\hat g$ changes direction from cycle to cycle.

From cycle 8 on, the energy differences are about $10^{-12}$ eV or less. That is near the rounding level of a total energy of $-2068.890$ eV ($-76.03032$ hartree), and they no longer even keep one sign. The commutator still falls from $6.5\times10^{-6}$ to $5.8\times10^{-8}$ eV. This is the practical reason to watch it: it remains informative after the energy has stopped being so. It measures convergence within RHF and this basis, and says nothing about the electron correlation that RHF omits or about the error of the finite basis: with six Cartesian d functions ($N=31$) the total energy is 0.008 eV lower, and in aug-cc-pVTZ it is 0.82 eV lower. The remaining values are in the numerical output below.

## Numbers as computed

```
Water RHF/6-31++g**: r(OH) = 0.96 angstrom, angle = 104.5 deg
basis functions = 30, occupied orbitals = 5
overlap eigenvalues: min = 0.01449, max = 5.2197
-- gradient at the starting determinant --
largest element: virtual 9, occupied 3
  finite-difference dE/dkappa = -10.082844 eV/rad
  commutator element          = -2.520711 eV
  ratio                       = 4.000000
largest |gradient - 4 x commutator|, all 125 pairs = 2.7e-07 eV
gradient norm = 22.51132 eV/rad
orthogonalized error norm = 7.95895 eV, ratio = 2.828427
raw error norm = 11.44031 eV
-- which F goes with which D (orthogonalized norms) --
F(old D) with new D = 8.9e-13 eV
F(new D) with new D = 4.27707 eV
D = (n/N) S^-1: error norm = 9.6e-13 eV, idempotency defect = 0.7607
-- DIIS, orthogonalized error --
cycle   orth. norm/eV   raw norm/eV   E - E(final)/eV
    0     7.959e+00     1.144e+01      9.160e-01
    1     4.277e+00     6.020e+00      2.429e-01
    2     5.166e-01     7.775e-01      5.286e-03
    3     1.020e-01     1.685e-01      3.645e-04
    4     1.687e-02     2.560e-02      1.345e-05
    5     3.561e-03     5.661e-03      6.630e-07
    6     3.799e-04     5.232e-04      5.433e-09
    7     3.821e-05     5.570e-05      4.640e-11
    8     6.509e-06     1.001e-05      3.867e-13
    9     1.571e-06     2.347e-06     -1.547e-12
   10     3.325e-07     5.113e-07     -3.867e-13
   11     5.757e-08     9.377e-08      0.000e+00
final energy = -2068.89038 eV = -76.0303190 hartree
difference from separate PySCF run = 6.6e-12 eV
HOMO = -13.8546 eV, LUMO = 1.1438 eV
-- basis function '0 O 1s' multiplied by 10 --
start: orth. norm = 7.95895 eV, raw norm = 16.14377 eV
DIIS coefficients from cycles 0-3:
  orth., original:  -0.01067  -0.03899  -0.16142   1.21107
  orth., rescaled:  -0.01067  -0.03899  -0.16142   1.21107
  raw,   original:  -0.01032  -0.03877  -0.19008   1.23917
  raw,   rescaled:  -0.01478  -0.03029  -0.05452   1.09959
cycles to orth. norm < 2.7e-07 eV (original, rescaled):
  orthogonalized: 11, 11;  raw: 10, 11
-- H2 RHF/STO-3G, r = 0.74 angstrom, antibonding pair --
error norm = 9.2e-16 eV, curvature = -48.954 eV/rad^2
occupied level = 6.0568 eV, empty level = -2.9143 eV
energy above the bonding determinant = 42.9770 eV
```
